# Why ammonia can turn titanium tetrachloride into TiN while absorbing heat: a numerical check

```python
"""Why TiCl4 + 4/3 NH3 -> TiN(s) + 4 HCl + 1/6 N2 can run endothermically.

Result under test: with constant 298.15 K data the standard free energy
dG = dH - T*dS changes sign at T_cross = dH/dS, near 590 K, and dS > 0 because
the number of gas molecules (their translational entropy) increases.
Symbols: nu = stoichiometric number (products positive), h = formation enthalpy,
s = standard entropy at 1 bar, Q = reaction quotient of partial pressures,
xi = extent of reaction per TiCl4 fed. Energies are per TiN formula unit.
Tabulated h and s, geometries and wavenumbers are rounded inputs.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

T0 = 298.15
BAR = 1.0e5
TORR = sc.torr / BAR                      # one Torr in bar
K_EV = sc.k / sc.e                        # Boltzmann constant, eV/K
J_MOL = 1.0 / (sc.N_A * sc.e)             # one J/mol in eV per molecule

# Element balance: rows Ti, Cl, N, H
species = ["TiCl4", "NH3", "TiN", "HCl", "N2"]
composition = sp.Matrix([[1, 0, 1, 0, 0], [4, 0, 0, 1, 0],
                         [0, 1, 1, 0, 2], [0, 3, 0, 1, 0]])
null = composition.nullspace()
assert len(null) == 1
balanced = null[0] / null[0][2]
nu = {name: float(balanced[i]) for i, name in enumerate(species)}
gases = ["TiCl4", "NH3", "HCl", "N2"]
dn_gas = sum(nu[g] for g in gases)
assert nu["TiCl4"] < 0 and nu["NH3"] < 0 and nu["HCl"] > 0 and nu["N2"] > 0

# Rounded tabulated inputs at 298.15 K: kJ/mol and J/(mol K)
table = {"TiCl4": (-763.2, 353.2), "NH3": (-45.9, 192.8),
         "TiN": (-337.7, 30.2), "HCl": (-92.3, 186.9), "N2": (0.0, 191.6),
         "H2": (0.0, 130.7), "NH4Cl": (-314.4, 94.6)}
h = {name: 1000 * v[0] * J_MOL for name, v in table.items()}
s = {name: v[1] * J_MOL for name, v in table.items()}
dH = sum(nu[x] * h[x] for x in species)
dS = sum(nu[x] * s[x] for x in species)
T_cross = dH / dS
assert dH > 0 and dS > 0 and abs(T_cross - 590) < 5

# Molecular model: masses (u), positions (angstrom), wavenumbers (1/cm)
mass = {"Ti": 47.867, "Cl": 35.453, "N": 14.007, "H": 1.008}
r_nh, angle = 1.012, np.radians(106.7)
ring = 2 * r_nh * np.sin(angle / 2) / np.sqrt(3)
height = np.sqrt(r_nh**2 - ring**2)
phi = 2 * np.pi * np.arange(3) / 3
nh3_xyz = [[0, 0, height]] + [[ring * np.cos(a), ring * np.sin(a), 0]
                              for a in phi]
corners = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
ticl4_xyz = np.vstack([np.zeros(3), 2.17 * corners / np.sqrt(3)])
molecule = {  # atoms, positions, symmetry number, wavenumbers
    "TiCl4": (["Ti"] + ["Cl"] * 4, ticl4_xyz, 12,
              [389] + [114] * 2 + [498] * 3 + [136] * 3),
    "NH3": (["N"] + ["H"] * 3, nh3_xyz, 3,
            [3337, 950] + [3444] * 2 + [1627] * 2),
    "HCl": (["H", "Cl"], [[0, 0, 0], [0, 0, 1.275]], 1, [2886]),
    "N2": (["N", "N"], [[0, 0, 0], [0, 0, 1.098]], 2, [2330])}


def molecular_mass(name):
    return sum(mass[a] for a in molecule[name][0]) * sc.atomic_mass


def rotor_constants(name):
    """Rotational constants hbar^2/(2I) in joule, free axes only."""
    atoms, xyz = molecule[name][:2]
    m = np.array([mass[a] for a in atoms])
    x = np.array(xyz, float)
    x = x - m @ x / m.sum()
    tensor = np.eye(3) * np.sum(m * np.sum(x**2, axis=1)) - (x.T * m) @ x
    inertia = np.linalg.eigvalsh(tensor)
    inertia = inertia[inertia > 1e-6] * sc.atomic_mass * sc.angstrom**2
    return sc.hbar**2 / (2 * inertia)


ROTOR = {g: rotor_constants(g) for g in gases}


def entropy_parts(name, T):
    """Translation, rotation, vibration entropy at 1 bar, in units of k."""
    kT = sc.k * T
    wave = np.sqrt(sc.h**2 / (2 * np.pi * molecular_mass(name) * kT))
    trans = np.log(kT / BAR / wave**3) + 2.5
    b, sigma = ROTOR[name], molecule[name][2]
    if len(b) == 2:
        rot = np.log(kT / (sigma * b[0])) + 1
    else:
        rot = np.log(np.sqrt(np.pi * np.prod(kT / b)) / sigma) + 1.5
    x = sc.h * sc.c * 100 * np.array(molecule[name][3]) / kT
    vib = np.sum(x / np.expm1(x) - np.log(-np.expm1(-x)))
    return np.array([trans, rot, vib])


def gas_heat(name, T):
    """Thermal enthalpy above the ground state, eV."""
    x = sc.h * sc.c * 100 * np.array(molecule[name][3]) / (sc.k * T)
    return K_EV * T * (2.5 + len(ROTOR[name]) / 2 + np.sum(x / np.expm1(x)))


# Explicit level sums for HCl: particle in a cube of 1 micrometre, and rotor
kT0 = sc.k * T0
box = 1e-6
levels = np.arange(1, 600001, dtype=float)**2
reduced = levels * sc.h**2 / (8 * molecular_mass("HCl") * box**2 * kT0)
weight = np.exp(-reduced)
count = BAR * box**3 / kT0
s_box = (3 * np.log(weight.sum()) - np.log(count) + 1
         + 3 * (reduced @ weight) / weight.sum())
J = np.arange(200)
e_rot = ROTOR["HCl"][0] * J * (J + 1) / kT0
w_rot = (2 * J + 1) * np.exp(-e_rot)
s_rotor = np.log(w_rot.sum()) + (e_rot @ w_rot) / w_rot.sum()
assert abs(s_box - entropy_parts("HCl", T0)[0]) < 1e-3
assert abs(s_rotor - entropy_parts("HCl", T0)[1]) < 1e-3

# Molecular entropies against the tabulated ones; 1 J/(mol K) allows for
# rounded structures and neglected anharmonicity
s_model = {g: K_EV * entropy_parts(g, T0).sum() for g in gases}
for g in gases:
    assert abs(s_model[g] - s[g]) < 1.0 * J_MOL, g

# Origin of the entropy gain
parts = K_EV * sum(nu[g] * entropy_parts(g, T0) for g in gases)
count_term = dn_gas * K_EV * entropy_parts("HCl", T0)[0]
mass_term = parts[0] - count_term
dS_model = parts.sum() + s["TiN"]
assert parts[0] > dS_model > 0 and dS_model - parts[0] < 0
assert abs(mass_term) < 0.1 * count_term


# Debye solid, two atoms per formula unit
def debye_function(x):
    return 3 / x**3 * quad(lambda t: t**3 / np.expm1(t), 0, x,
                           epsabs=1e-13, epsrel=1e-12)[0]


def solid_entropy(T, theta):
    x = theta / T
    return 6 * K_EV * (4 * debye_function(x) / 3 - np.log(-np.expm1(-x)))


theta_D = brentq(lambda th: solid_entropy(T0, th) - s["TiN"], 200, 1500)


def solid_heat(T):
    return 6 * K_EV * T * debye_function(theta_D / T)


cp_solid = (solid_heat(T0 + 0.5) - solid_heat(T0 - 0.5)) / 1.0
cp_table = 37.1 * J_MOL                    # rounded tabulated input
assert abs(cp_solid - cp_table) < 2.0 * J_MOL   # Debye form is approximate


def thermal_heat(T):
    return sum(nu[g] * gas_heat(g, T) for g in gases) + solid_heat(T)


def model_entropy(T):
    gas = K_EV * sum(nu[g] * entropy_parts(g, T).sum() for g in gases)
    return gas + solid_entropy(T, theta_D)


def dH_at(T):
    return dH + thermal_heat(T) - thermal_heat(T0)


def dS_at(T):
    return dS + model_entropy(T) - model_entropy(T0)


def dG_at(T):
    return dH_at(T) - T * dS_at(T)


def dCp_at(T):
    return (thermal_heat(T + 0.5) - thermal_heat(T - 0.5)) / 1.0


for T in (350.0, 600.0, 850.0):
    slope = (dG_at(T + 0.5) - dG_at(T - 0.5)) / 1.0
    assert abs(slope + dS_at(T)) < 1e-7
cp_shift = -quad(lambda t: (T_cross / t - 1) * dCp_at(t), T0, T_cross)[0]
assert abs(cp_shift - dG_at(T_cross)) < 1e-6
T_full = brentq(dG_at, 350, 900)
assert abs(T_full - T_cross) < 15


# Mixture free energy from its definition, constant 298.15 K data
def gibbs(n, pressure, T):
    total = sum(n[g] for g in gases)
    value = n["TiN"] * (h["TiN"] - T * s["TiN"])
    for g in gases:
        if n[g] > 0:
            value += n[g] * (h[g] - T * s[g]
                             + K_EV * T * np.log(n[g] / total * pressure))
    return value


def reaction_slope(n, pressure, T, step=1e-6):
    up = {x: n[x] + step * nu[x] for x in species}
    down = {x: n[x] - step * nu[x] for x in species}
    return (gibbs(up, pressure, T) - gibbs(down, pressure, T)) / (2 * step)


T_equal = dH / (dS - dn_gas * K_EV * np.log(TORR))
assert abs(reaction_slope({x: 1.0 for x in species}, 4 * TORR, T_equal)) < 1e-5

# Rough typical deposition conditions
T_proc = 673.0
p_torr = {"TiCl4": 0.1, "NH3": 1.0, "HCl": 0.01, "N2": 1.0}
lnQ = sum(nu[g] * np.log(p_torr[g] * TORR) for g in gases)
dG0_proc = dH - T_proc * dS
dG_proc = dG0_proc + K_EV * T_proc * lnQ
T_Q = dH / (dS - K_EV * lnQ)
mixture = dict(p_torr, TiN=1.0)
p_total = sum(p_torr.values()) * TORR
assert abs(reaction_slope(mixture, p_total, T_proc) - dG_proc) < 1e-5
assert abs(reaction_slope(mixture, p_total, T_Q)) < 1e-5


# Closed vessel with stoichiometric feed
def amounts(xi):
    start = {"TiCl4": 1.0, "NH3": -nu["NH3"], "TiN": 0.0, "HCl": 0.0, "N2": 0.0}
    return {x: start[x] + nu[x] * xi for x in species}


def conversion(pressure, T):
    def balance(xi):
        n = amounts(xi)
        total = sum(n[g] for g in gases)
        quotient = sum(nu[g] * np.log(n[g] / total * pressure) for g in gases)
        return quotient + (dH - T * dS) / (K_EV * T)
    root = brentq(balance, 1e-9, 1 - 1e-9, xtol=1e-13)
    least = minimize_scalar(lambda xi: gibbs(amounts(xi), pressure, T),
                            bounds=(1e-9, 1 - 1e-9), method="bounded",
                            options={"xatol": 1e-10})
    assert abs(root - least.x) < 1e-5
    return root


xi_bar = conversion(1.0, T_cross)
xi_torr = conversion(TORR, T_cross)
assert 0 < xi_bar < xi_torr < 1

# Ammonium chloride: NH3 + HCl -> NH4Cl(s), with constant 298.15 K data.
# These data put the 1 bar vessel at crossover just below salt saturation;
# with heat capacities included the ratio exceeds 1 and the salt precipitates.
dH_salt = h["NH4Cl"] - h["NH3"] - h["HCl"]
dS_salt = s["NH4Cl"] - s["NH3"] - s["HCl"]
T_salt = dH_salt / dS_salt
T_salt_proc = dH_salt / (dS_salt + K_EV * np.log(
    p_torr["NH3"] * p_torr["HCl"] * TORR**2))
dH_route, dS_route = dH + 4 * dH_salt, dS + 4 * dS_salt
T_route = dH_route / dS_route
grid = np.linspace(300, 1000, 701)
assert np.all(np.minimum(dH - grid * dS, dH_route - grid * dS_route) < 0)
n_eq = amounts(xi_bar)
n_tot = sum(n_eq[g] for g in gases)
salt_ratio = (n_eq["NH3"] * n_eq["HCl"] / n_tot**2
              / np.exp((dH_salt - T_cross * dS_salt) / (K_EV * T_cross)))
assert salt_ratio < 1

# Further neglected effects
dH_error = 0.05
surface_energy, lattice, film = 0.08, 4.24, 10.0   # eV/A^2, A, A; rough
film_energy = surface_energy * lattice**3 / 4 / film
dG_crack = (-h["NH3"] - T_cross * (0.5 * s["N2"] + 1.5 * s["H2"] - s["NH3"]))

print("Coefficients TiCl4,NH3,TiN,HCl,N2:", *[str(c) for c in balanced])
print(f"Change in gas molecules per TiN: {dn_gas:.4f}")
print("Inputs: h (eV), s (meV/K), s from molecular model (meV/K)")
for x in species:
    extra = f"{1e3*s_model[x]:.3f}" if x in s_model else "not a gas"
    print(f"  {x}: {h[x]:.3f}, {1e3*s[x]:.3f}, {extra}")
print(f"Inputs NH4Cl: h {h['NH4Cl']:.3f} eV, s {1e3*s['NH4Cl']:.3f} meV/K")
print(f"Input H2 entropy: {1e3*s['H2']:.3f} meV/K")
print(f"Reaction enthalpy: {dH:.3f} eV = {dH/J_MOL/1e3:.1f} kJ/mol")
print(f"Reaction entropy: {1e3*dS:.3f} meV/K = {dS/J_MOL:.1f} J/(mol K)")
print(f"T*dS at 298.15 K: {T0*dS:.3f} eV")
print(f"Standard dG at 298.15 K: {dH-T0*dS:.3f} eV")
print(f"Constant-data crossover: {T_cross:.1f} K")
print(f"HCl translation: level sum {s_box:.4f} k, "
      f"formula {entropy_parts('HCl', T0)[0]:.4f} k")
print(f"HCl rotation: level sum {s_rotor:.4f} k, "
      f"formula {entropy_parts('HCl', T0)[1]:.4f} k")
print(f"Entropy change, translation: {1e3*parts[0]:.3f} meV/K")
print(f"  of which molecule count: {1e3*count_term:.3f} meV/K")
print(f"  of which masses: {1e3*mass_term:.3f} meV/K")
print(f"Entropy change, rotation: {1e3*parts[1]:.3f} meV/K")
print(f"Entropy change, vibration: {1e3*parts[2]:.3f} meV/K")
print(f"Entropy change, solid TiN: {1e3*s['TiN']:.3f} meV/K")
print(f"Entropy change, model total: {1e3*dS_model:.3f} meV/K")
print(f"Model total without translation: {1e3*(dS_model-parts[0]):.3f} meV/K")
print(f"Debye temperature fitted to TiN entropy: {theta_D:.0f} K")
print(f"TiN heat capacity: model {1e3*cp_solid:.3f}, "
      f"table {1e3*cp_table:.3f} meV/K")
print(f"Model reaction heat capacity at 298.15 K: {1e3*dCp_at(T0):.3f} meV/K")
print(f"Model reaction heat capacity at crossover: {1e3*dCp_at(T_cross):.3f} meV/K")
print(f"Heat-capacity shift of dG at crossover: {cp_shift:.4f} eV")
print(f"Crossover with heat capacities: {T_full:.1f} K")
print(f"Crossover with every gas at 1 Torr: {T_equal:.1f} K")
print(f"Process temperature: {T_proc:.0f} K")
print("Process pressures (Torr):", ", ".join(f"{g} {p_torr[g]}" for g in gases))
print(f"Process ln Q: {lnQ:.2f}; kT ln Q: {K_EV*T_proc*lnQ:.3f} eV")
print(f"Process dG (constant data): standard {dG0_proc:.3f} eV, actual {dG_proc:.3f} eV")
print(f"Crossover at process pressures (extrapolated): {T_Q:.1f} K")
print(f"Conversion at crossover (constant data, no salt), 1 bar total: {100*xi_bar:.1f} %")
print(f"Conversion at crossover (constant data, no salt), 1 Torr total: {100*xi_torr:.1f} %")
print(f"NH4Cl formation: dH {dH_salt:.3f} eV, dS {1e3*dS_salt:.3f} meV/K")
print(f"NH4Cl stable below (constant data), NH3 and HCl at 1 bar each: {T_salt:.1f} K")
print(f"NH4Cl stable below, process pressures: {T_salt_proc:.1f} K")
print(f"Salt route: dH {dH_route:.3f} eV, dS {1e3*dS_route:.3f} meV/K")
print(f"Salt route favourable below (constant data), standard pressures: {T_route:.1f} K")
print(f"Constant-data salt saturation ratio in 1 bar vessel at crossover: {salt_ratio:.2f}")
print(f"Assumed enthalpy error {dH_error:.2f} eV moves crossover by "
      f"{dH_error/dS:.0f} K")
print(f"Film inputs: {surface_energy} eV/A^2, lattice {lattice} A, "
      f"thickness {film/10:.0f} nm")
print(f"First-film surface cost: {film_energy:.3f} eV per TiN, "
      f"shift {film_energy/dS:.0f} K")
print(f"NH3 decomposition dG at crossover (constant data): {dG_crack:.3f} eV per NH3")
print("PASS")
```

Output:

```
Coefficients TiCl4,NH3,TiN,HCl,N2: -1 -4/3 1 4 1/6
Change in gas molecules per TiN: 1.8333
Inputs: h (eV), s (meV/K), s from molecular model (meV/K)
  TiCl4: -7.910, 3.661, 3.663
  NH3: -0.476, 1.998, 1.996
  TiN: -3.500, 0.313, not a gas
  HCl: -0.957, 1.937, 1.936
  N2: 0.000, 1.986, 1.985
Inputs NH4Cl: h -3.259 eV, s 0.980 meV/K
Input H2 entropy: 1.355 meV/K
Reaction enthalpy: 1.218 eV = 117.5 kJ/mol
Reaction entropy: 2.067 meV/K = 199.5 J/(mol K)
T*dS at 298.15 K: 0.616 eV
Standard dG at 298.15 K: 0.601 eV
Constant-data crossover: 589.1 K
HCl translation: level sum 18.4866 k, formula 18.4866 k
HCl rotation: level sum 3.9748 k, formula 3.9748 k
Entropy change, translation: 2.833 meV/K
  of which molecule count: 2.921 meV/K
  of which masses: -0.088 meV/K
Entropy change, rotation: -0.297 meV/K
Entropy change, vibration: -0.787 meV/K
Entropy change, solid TiN: 0.313 meV/K
Entropy change, model total: 2.063 meV/K
Model total without translation: -0.770 meV/K
Debye temperature fitted to TiN entropy: 700 K
TiN heat capacity: model 0.398, table 0.385 meV/K
Model reaction heat capacity at 298.15 K: 0.175 meV/K
Model reaction heat capacity at crossover: 0.064 meV/K
Heat-capacity shift of dG at crossover: -0.0155 eV
Crossover with heat capacities: 581.9 K
Crossover with every gas at 1 Torr: 391.2 K
Process temperature: 673 K
Process pressures (Torr): TiCl4 0.1, NH3 1.0, HCl 0.01, N2 1.0
Process ln Q: -28.26; kT ln Q: -1.639 eV
Process dG (constant data): standard -0.174 eV, actual -1.812 eV
Crossover at process pressures (extrapolated): 270.5 K
Conversion at crossover (constant data, no salt), 1 bar total: 38.6 %
Conversion at crossover (constant data, no salt), 1 Torr total: 98.6 %
NH4Cl formation: dH -1.826 eV, dS -2.955 meV/K
NH4Cl stable below (constant data), NH3 and HCl at 1 bar each: 618.0 K
NH4Cl stable below, process pressures: 406.5 K
Salt route: dH -6.087 eV, dS -9.752 meV/K
Salt route favourable below (constant data), standard pressures: 624.2 K
Constant-data salt saturation ratio in 1 bar vessel at crossover: 0.74
Assumed enthalpy error 0.05 eV moves crossover by 24 K
Film inputs: 0.08 eV/A^2, lattice 4.24 A, thickness 1 nm
First-film surface cost: 0.152 eV per TiN, shift 74 K
NH3 decomposition dG at crossover (constant data): -0.129 eV per NH3
PASS
```
